# How Water Vapour Lowers the Surface Energy of an Oxide: a program that tests the result

```python
"""
Result under test: water vapour at pressure P lowers an oxide's surface energy by
    drop = Ns * kT * ln(1 + K*P)
Ns: adsorption sites per area; kT: thermal energy; K: Langmuir constant;
theta: fraction of sites filled; P: vapour pressure.
    K = q_site * lam**3 * exp(Eb/kT) / (kT * q_rot)      (atomic units)
Eb: binding energy between zero-point levels; lam: thermal wavelength;
q_site: partition function of six hindered modes; q_rot: free-rotor factor.
Internal vibrations are taken as equal in the vapour and on the surface.
Material inputs are rough or round values in the regime of BaTiO3 (001).
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import gammaln, logsumexp

# ---------- units ----------
bohr = const.physical_constants["Bohr radius"][0]
hartree = const.physical_constants["Hartree energy"][0]
hartree_eV = hartree / const.e
bohr_nm = bohr * 1e9
torr_au = const.torr / (hartree / bohr**3)
amu_au = const.atomic_mass / const.m_e
debye_au = 1e-21 / const.c / (const.e * bohr)
to_J_m2 = const.e / 1e-18           # eV/nm^2 -> J/m^2


def kT_au(T):
    return const.k * T / hartree


def kT_eV(T):
    return const.k * T / const.e


# ---------- inputs ----------
T_room, T_hot = 300.0, 700.0        # K
cell_nm = 0.40                      # rough cell edge
Eb_eV = 0.80                        # rough binding energy
modes_eV = np.array([0.020, 0.020, 0.040, 0.060, 0.070, 0.080])
gamma_clean = 6.0                   # eV/nm^2, rough
P_main = 10.0                       # Torr
P_sat = 27.0                        # Torr, rough, at 300 K
OH_nm, HOH_deg = 0.096, 104.5       # rough water geometry
dipole_D = 1.85                     # rough water dipole
virial_m3_mol = -1.2e-3             # rough second virial coefficient
layer_nm = 0.30                     # rough thickness of a water layer
Ns = 1 / cell_nm**2                 # sites per nm^2

# ---------- water molecule: mass and rotational constants ----------
masses = np.array([15.999, 1.008, 1.008]) * amu_au
mass = masses.sum()
half = np.radians(HOH_deg / 2)
r_OH = OH_nm / bohr_nm
xyz = r_OH * np.array([[0, 0, 0], [np.sin(half), np.cos(half), 0],
                       [-np.sin(half), np.cos(half), 0]])
xyz = xyz - masses @ xyz / mass
inertia = sum(m * (r @ r * np.eye(3) - np.outer(r, r))
              for m, r in zip(masses, xyz))
rot_A, rot_B, rot_C = 1 / (2 * np.linalg.eigvalsh(inertia))


# ---------- derived formulas ----------
def wavelength(T):
    return np.sqrt(2 * np.pi / (mass * kT_au(T)))


def q_rot(T):
    return np.sqrt(np.pi * kT_au(T)**3 / (rot_A * rot_B * rot_C)) / 2


def q_site(T):
    return np.prod(1 / (1 - np.exp(-modes_eV / kT_eV(T))))


def K_per_torr(T, Eb=Eb_eV):
    K = q_site(T) * wavelength(T)**3 * np.exp(Eb / kT_eV(T))
    return K / (kT_au(T) * q_rot(T)) * torr_au


def drop(P, T, Eb=Eb_eV):
    return Ns * kT_eV(T) * np.log1p(K_per_torr(T, Eb) * P)


# ---------- vapour from explicit quantum levels ----------
kT = kT_au(T_room)
box = 4.0e4                                         # bohr
n = np.arange(1, 900001)
box_sum = np.exp(-(np.pi * n / box)**2 / (2 * mass * kT)).sum()
trans_per_volume = (box_sum / box)**3
assert abs(trans_per_volume * wavelength(T_room)**3 - 1) < 1e-4

rotor_sum = 0.0
for J in range(36):
    k = np.arange(-J, J + 1)
    jj = J * (J + 1)
    H = np.diag((rot_B + rot_C) / 2 * (jj - k**2) + rot_A * k**2)
    if J > 0:
        kk = k[:-2]
        off = (rot_B - rot_C) / 4 * np.sqrt(
            (jj - kk * (kk + 1.0)) * (jj - (kk + 1.0) * (kk + 2)))
        H = H + np.diag(off, 2) + np.diag(off, -2)
    rotor_sum += (2 * J + 1) * np.exp(-np.linalg.eigvalsh(H) / kT).sum()
rotor_sum /= 2                                      # two identical hydrogens
# The classical rotor factor omits quantum corrections of order B/kT.
assert abs(rotor_sum / q_rot(T_room) - 1) < 0.03

levels = np.arange(3000)[:, None]
site_sum = np.prod(np.exp(-levels * modes_eV / kT_eV(T_room)).sum(axis=0))
assert abs(site_sum / q_site(T_room) - 1) < 1e-10

# ---------- adsorbed layer from canonical counting ----------
M = 20_000_000
logit = np.linspace(-10.8, 10.8, 4001)
N = np.rint(M / (1 + np.exp(-logit)))


def free_energy(N):                                 # in units of kT
    ways = gammaln(M + 1) - gammaln(N + 1) - gammaln(M - N + 1)
    return -ways - N * (np.log(site_sum) + Eb_eV / kT_eV(T_room))


mu = (free_energy(N + 1) - free_energy(N - 1)) / 2
P_count = kT * trans_per_volume * rotor_sum * np.exp(mu) / torr_au
theta_count = N / M
drop_count = -(free_energy(N) - mu * N) / M         # per site, units of kT
P_half = P_count[len(N) // 2]

# Langmuir isotherm and logarithmic law against the counting result
langmuir = P_count / (P_half + P_count)
assert np.max(np.abs(theta_count - langmuir)) < 1e-4
assert np.max(np.abs(drop_count - np.log1p(P_count / P_half))) < 1e-3
# Langmuir constant: difference comes from the classical rotor factor
assert abs(P_half * K_per_torr(T_room) - 1) < 0.03
# Gibbs equation: integral of coverage gives the change of grand potential
lnP = np.log(P_count)
gibbs = np.sum((theta_count[1:] + theta_count[:-1]) / 2 * np.diff(lnP))
gibbs_direct = drop_count[-1] - drop_count[0]
assert abs(gibbs - gibbs_direct) < 1e-3

# Worked result and its slope against counting
count_main = Ns * kT_eV(T_room) * np.interp(np.log(P_main), lnP, drop_count)
main = drop(P_main, T_room)
assert abs(count_main / main - 1) < 0.01
count_one = Ns * kT_eV(T_room) * np.interp(0.0, lnP, drop_count)
decade = Ns * kT_eV(T_room) * np.log(10)
assert abs((count_main - count_one) / decade - 1) < 0.002

# Low-pressure limit at the hot temperature
KP_hot = K_per_torr(T_hot) * P_main
hot = drop(P_main, T_hot)
linear_hot = Ns * kT_eV(T_hot) * KP_hot
bare_log_hot = Ns * kT_eV(T_hot) * np.log(KP_hot)
assert abs(linear_hot / hot - 1) < 0.01 and bare_log_hot < 0

# ---------- dissociation on two sublattices ----------
sites = 20000
pairs = np.arange(sites + 1)
ln_ways = gammaln(sites + 1) - gammaln(pairs + 1) - gammaln(sites - pairs + 1)
for KP_test in (0.1, 50.0):
    weights = 2 * ln_ways + pairs * np.log(KP_test)
    ln_Xi = logsumexp(weights)
    root = np.sqrt(KP_test)
    filled = np.sum(pairs * np.exp(weights - ln_Xi)) / sites
    # finite lattice: error of order ln(sites)/sites
    assert abs(ln_Xi / sites - 2 * np.log1p(root)) < 1e-3
    assert abs(filled - root / (1 + root)) < 1e-3

# ---------- lateral interactions: periodic strip of width 6 ----------
width = 6
rows = (np.arange(2**width)[:, None] >> np.arange(width)) & 1
count = rows.sum(axis=1)
row_bonds = (rows * np.roll(rows, 1, axis=1)).sum(axis=1)
cross_bonds = rows @ rows.T


def strip(ln_z, w):
    """ln(Xi) per site and coverage; w is the pair energy over kT."""
    h = count * ln_z - w * row_bonds
    matrix = np.exp((h[:, None] + h[None, :]) / 2 - w * cross_bonds)
    values, vectors = np.linalg.eigh(matrix)
    return np.log(values[-1]) / width, vectors[:, -1]**2 @ count / width


def mean_field(ln_z, strength):
    """Uniform variational estimate; strength = sum of pair energies / kT."""
    def balance(t):
        return np.log(t / (1 - t)) + strength * t - ln_z
    t = brentq(balance, 1e-12, 1 - 1e-12)
    return -np.log1p(-t) + strength * t**2 / 2, t


KP_main = K_per_torr(T_room) * P_main
ln_z = np.log(KP_main)
pair_au = (dipole_D * debye_au)**2 / (cell_nm / bohr_nm)**3
pair_eV = pair_au * hartree_eV
w = pair_au / kT
assert abs(strip(ln_z, 0.0)[0] - np.log1p(KP_main)) < 1e-9
grid = np.linspace(-12, ln_z, 801)
data = np.array([strip(g, w) for g in grid])
integral = np.sum((data[1:, 1] + data[:-1, 1]) / 2 * np.diff(grid))
assert abs(integral - (data[-1, 0] - data[0, 0])) < 1e-3
assert mean_field(ln_z, 4 * w)[0] <= data[-1, 0]
scale = Ns * kT_eV(T_room)
repelled = scale * data[-1, 0]
attracted = scale * strip(ln_z, -w)[0]

R = 300
i, j = np.meshgrid(np.arange(-R, R + 1), np.arange(-R, R + 1))
r2 = (i**2 + j**2).astype(float)
inside = (r2 > 0) & (r2 <= R**2)
dipole_sum = np.sum(r2[inside]**-1.5) + 2 * np.pi / R
long_range, theta_long = mean_field(ln_z, dipole_sum * w)
long_range *= scale

# ---------- other neglected effects ----------
x = P_main / P_sat
layers = 1 + KP_main * np.sum(x**np.arange(400))
assert abs(layers / (1 + KP_main / (1 - x)) - 1) < 1e-10
multilayer = scale * np.log(layers) - main
dissociated = 2 * scale * np.log1p(np.sqrt(KP_main)) - main
binding_shift = drop(P_main, T_room, Eb_eV + 0.1) - main
P_eV_nm3 = P_main * const.torr * 1e-27 / const.e
virial_shift = Ns * abs(virial_m3_mol) / const.N_A * 1e27 * P_eV_nm3
vapour_excess = P_eV_nm3 / kT_eV(T_room) * layer_nm

# ---------- output ----------
print("INPUTS (rough or round values, BaTiO3 regime)")
print(f"cell edge {cell_nm:.2f} nm; site density {Ns:.3f} nm^-2")
print(f"binding energy {Eb_eV:.2f} eV")
print("hindered modes", " ".join(f"{e:.3f}" for e in modes_eV), "eV")
print(f"clean surface energy {gamma_clean:.1f} eV/nm^2")
print(f"water: O-H {OH_nm:.3f} nm, angle {HOH_deg:.1f} degrees")
print(f"main pressure {P_main:.1f} Torr; saturation {P_sat:.1f} Torr")
print("LANGMUIR CONSTANT AT 300 K")
print(f"kT = {kT_eV(T_room):.5f} eV")
print(f"thermal wavelength = {wavelength(T_room) * bohr_nm:.5f} nm")
print(f"q_rot: classical {q_rot(T_room):.2f}, level sum {rotor_sum:.2f}")
print(f"q_site = {q_site(T_room):.3f}")
print(f"K = {K_per_torr(T_room):.4g} Torr^-1")
print(f"half-coverage pressure 1/K = {1 / K_per_torr(T_room):.4g} Torr")
print(f"half-coverage pressure, counting = {P_half:.4g} Torr")
print("SURFACE ENERGY DROP AT 300 K")
for P in (1e-6, 1e-3, 1.0, P_main):
    KP = K_per_torr(T_room) * P
    print(f"P {P:.0e} Torr: KP {KP:.4g}, theta {KP / (1 + KP):.5f}, "
          f"drop {drop(P, T_room):.4g} eV/nm^2")
print(f"main drop, counting = {count_main:.4f} eV/nm^2")
print(f"main drop = {main * to_J_m2:.4f} J/m^2 = {main / 100:.5f} eV/A^2")
print(f"main drop / clean surface energy = {main / gamma_clean:.3f}")
print(f"remaining surface energy = {gamma_clean - main:.3f} eV/nm^2")
print(f"high-pressure slope = {decade:.4f} eV/nm^2 per decade")
print(f"Gibbs integral {gibbs:.5f}, direct {gibbs_direct:.5f} (kT per site)")
print("AT 700 K AND THE MAIN PRESSURE")
print(f"kT = {kT_eV(T_hot):.5f} eV; K = {K_per_torr(T_hot):.4g} Torr^-1")
print(f"KP = {KP_hot:.4g}; drop = {hot:.4g} eV/nm^2")
print(f"linear law = {linear_hot:.4g} eV/nm^2")
print(f"bare logarithm (wrong here) = {bare_log_hot:.3f} eV/nm^2")
print("NEGLECTED EFFECTS AT 300 K AND THE MAIN PRESSURE")
print(f"binding +0.1 eV changes drop by {binding_shift:+.4f} eV/nm^2")
print(f"dipole {dipole_D:.2f} D; neighbour pair energy {pair_eV:.4f} eV")
print(f"drop with neighbour repulsion = {repelled:.4f} eV/nm^2")
print(f"drop with equal attraction = {attracted:.4f} eV/nm^2")
print(f"square-lattice dipole sum = {dipole_sum:.3f}")
print(f"long-range repulsion, mean field: drop {long_range:.4f} eV/nm^2, "
      f"theta {theta_long:.3f}")
print(f"further layers change drop by {multilayer:+.4f} eV/nm^2")
print(f"dissociation at equal K changes drop by {dissociated:+.4f} eV/nm^2")
print(f"second virial coefficient {virial_m3_mol * 1e6:.0f} cm^3/mol")
print(f"vapour non-ideality: size {virial_shift:.2e} eV/nm^2")
print(f"vapour in a {layer_nm:.2f} nm layer: {vapour_excess:.2e} nm^-2")
print("every check passed")
```

Output:

```
INPUTS (rough or round values, BaTiO3 regime)
cell edge 0.40 nm; site density 6.250 nm^-2
binding energy 0.80 eV
hindered modes 0.020 0.020 0.040 0.060 0.070 0.080 eV
clean surface energy 6.0 eV/nm^2
water: O-H 0.096 nm, angle 104.5 degrees
main pressure 10.0 Torr; saturation 27.0 Torr
LANGMUIR CONSTANT AT 300 K
kT = 0.02585 eV
thermal wavelength = 0.02375 nm
q_rot: classical 43.59, level sum 44.26
q_site = 5.449
K = 1482 Torr^-1
half-coverage pressure 1/K = 0.0006748 Torr
half-coverage pressure, counting = 0.0006851 Torr
SURFACE ENERGY DROP AT 300 K
P 1e-06 Torr: KP 0.001482, theta 0.00148, drop 0.0002393 eV/nm^2
P 1e-03 Torr: KP 1.482, theta 0.59709, drop 0.1469 eV/nm^2
P 1e+00 Torr: KP 1482, theta 0.99933, drop 1.18 eV/nm^2
P 1e+01 Torr: KP 1.482e+04, theta 0.99993, drop 1.552 eV/nm^2
main drop, counting = 1.5493 eV/nm^2
main drop = 0.2486 J/m^2 = 0.01552 eV/A^2
main drop / clean surface energy = 0.259
remaining surface energy = 4.448 eV/nm^2
high-pressure slope = 0.3720 eV/nm^2 per decade
Gibbs integral 10.79873, direct 10.79873 (kT per site)
AT 700 K AND THE MAIN PRESSURE
kT = 0.06032 eV; K = 1.564e-05 Torr^-1
KP = 0.0001564; drop = 5.895e-05 eV/nm^2
linear law = 5.895e-05 eV/nm^2
bare logarithm (wrong here) = -3.304 eV/nm^2
NEGLECTED EFFECTS AT 300 K AND THE MAIN PRESSURE
binding +0.1 eV changes drop by +0.6250 eV/nm^2
dipole 1.85 D; neighbour pair energy 0.0334 eV
drop with neighbour repulsion = 1.1364 eV/nm^2
drop with equal attraction = 1.9689 eV/nm^2
square-lattice dipole sum = 9.034
long-range repulsion, mean field: drop 0.7249 eV/nm^2, theta 0.736
further layers change drop by +0.0747 eV/nm^2
dissociation at equal K changes drop by +0.0026 eV/nm^2
second virial coefficient -1200 cm^3/mol
vapour non-ideality: size 1.04e-04 eV/nm^2
vapour in a 0.30 nm layer: 9.66e-05 nm^-2
every check passed
```
